# Elastic Acoustic-Phonon Scattering and Momentum Relaxation in a Single-Subband Wire: test program

```python
# Result under test: for elastic equipartition acoustic scattering in a wire,
#   1/tau_m = Gamma_total = 2 Gamma_back = 2 D^2 kT F / (hbar^2 C v).
# D: deformation potential; C = density * sound_velocity^2; v: electron velocity;
# F: integral of |transverse wavefunction|^4; E: energy above the subband edge.
# The reference rates integrate the inelastic golden rule over bulk phonons.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid

hbar, e, m0 = sc.hbar, sc.e, sc.m_e
meV, nm = 1e-3 * e, 1e-9

# Rough typical silicon parameters and a chosen wire geometry
T, W = 77.0, 8 * nm
m_t, m_l = 0.19 * m0, 0.92 * m0
m = m_t
D = 9.0 * e
density, v_long, v_trans = 2330.0, 9000.0, 5400.0
C = density * v_long**2
kT = sc.k * T
F = 9 / (4 * W**2)


def speed(E):
    return np.sqrt(2 * E / m)


def formula(E):
    return 2 * D**2 * kT * F / (hbar**2 * C * speed(E))


# Form factor by direct quadrature of the transverse probability density
ny = 400
y = (np.arange(ny) + 0.5) * W / ny - W / 2
dy = W / ny
prob = 2 / W * np.cos(np.pi * y / W)**2
q_max = 12 * np.pi / W
q_tab = np.linspace(0, q_max, 1801)
I2_tab = (np.cos(np.outer(q_tab, y)) @ prob * dy)**2
theta = (np.arange(200) + 0.5) * np.pi / 400
G_tab = 2 * np.pi * np.mean(
    np.interp(np.outer(q_tab, np.cos(theta)), q_tab, I2_tab)
    * np.interp(np.outer(q_tab, np.sin(theta)), q_tab, I2_tab), axis=1)


def kernel(k, kp, vs):
    """Rate per unit final wave number; energy conservation fixes |q|."""
    ks = m * vs / hbar
    q = np.abs(kp**2 - k**2) / (2 * ks)
    qp2 = q**2 - (kp - k)**2
    x = np.maximum(hbar * vs * q / kT, 1e-12)
    occupation = 1 / np.expm1(x) + (np.abs(kp) < np.abs(k))
    G = np.interp(np.sqrt(np.maximum(qp2, 0)), q_tab, G_tab, right=0)
    value = D**2 * q**2 * occupation * G / (8 * np.pi**2 * hbar * C)
    return np.where(qp2 > 0, value, 0.0)


def phonon_rates(E, vs):
    """Return forward, backward and momentum-weighted golden-rule rates."""
    k, ks = m * speed(E) / hbar, m * vs / hbar
    q_top = q_max + 3 * k
    low = np.sqrt(max(0.0, k**2 - 2 * ks * q_top))
    high = np.sqrt(k**2 + 2 * ks * q_top)
    a = np.linspace(low, high, 40001)
    plus, minus = kernel(k, a, vs), kernel(k, -a, vs)
    weighted = plus * (1 - a / k) + minus * (1 + a / k)
    return trapezoid(plus, a), trapezoid(minus, a), trapezoid(weighted, a)


# Elastic limit: slow sound at fixed elastic constant C
elastic_checks = []
for ratio in (0.1, 1.0, 4.0):
    E = ratio * kT
    fwd, back, mom = phonon_rates(E, v_long / 200)
    expected = formula(E)
    for rate in (fwd + back, 2 * back, mom):
        assert abs(rate / expected - 1) < 5e-3, (ratio, rate / expected)
    elastic_checks.append((ratio, fwd + back, 2 * back, mom, expected))

# Actual phonon energies remove the divergence at the subband edge
fwd_real, back_real, mom_real = phonon_rates(kT, v_long)
edge_a = sum(phonon_rates(1e-4 * kT, v_long)[:2])
edge_b = sum(phonon_rates(1e-6 * kT, v_long)[:2])
assert abs(edge_b / edge_a - 1) < 0.05
assert formula(1e-6 * kT) > 5 * edge_b

# Elastic mobility: thermal average by quadrature against the closed form
gamma = formula(kT)
tau = 1 / gamma
k_th = m * speed(kT) / hbar
top = quad(lambda s: speed(s*s*kT)**2 / formula(s*s*kT) * np.exp(-s*s),
           1e-10, 8)[0]
bottom = quad(lambda s: np.exp(-s * s), 0, 8)[0]
mu_average = e / kT * top / bottom
mu = 2 / np.sqrt(np.pi) * e * tau / m
assert abs(mu_average / mu - 1) < 1e-6


def boltzmann_mobility(vs, n):
    """Solve the nondegenerate linearized equation for an odd deviation."""
    dk = np.sqrt(12) * k_th / n
    k = (np.arange(n) + 0.5) * dk
    plus = kernel(k[:, None], k[None, :], vs)
    minus = kernel(k[:, None], -k[None, :], vs)
    matrix = np.diag((plus + minus).sum(axis=1) * dk) - (plus - minus) * dk
    velocity = hbar * k / m
    path = np.linalg.solve(matrix, velocity)
    weight = np.exp(-(k / k_th)**2)
    return e / kT * np.sum(weight * velocity * path) / np.sum(weight)


mu_inelastic = boltzmann_mobility(v_long, 1000)
mu_coarse = boltzmann_mobility(v_long, 500)
mu_slow = boltzmann_mobility(v_long / 4, 1000)
assert abs(mu_coarse / mu_inelastic - 1) < 0.02
assert abs(mu_slow / mu - 1) < 0.05  # finite sound speed and grid remain

# Direction-dependent valley coupling; valley axis is transverse (y)
nq = 500
dq = q_max / nq
q1 = (np.arange(nq) + 0.5) * dq
I2 = np.interp(q1, q_tab, I2_tab)
weight2 = np.outer(I2, I2) * dq**2 / np.pi**2
assert abs(weight2.sum() / F - 1) < 2e-3
Xi_d, Xi_u = 1.0 * e, 9.0 * e


def anisotropic_rate(qx):
    qy, qz = q1[:, None], q1[None, :]
    c2 = qy**2 / (qx**2 + qy**2 + qz**2)
    coupling = (Xi_d + Xi_u * c2)**2 / C
    coupling += Xi_u**2 * c2 * (1 - c2) / (density * v_trans**2)
    return kT / (hbar**2 * speed(kT)) * np.sum(weight2 * coupling)


aniso_f, aniso_b = anisotropic_rate(0.0), anisotropic_rate(2 * k_th)
aniso_ratio = 2 * aniso_b / (aniso_f + aniso_b)
assert abs(aniso_ratio - 1) > 0.02

# Wall roughness: Gaussian correlation, four independent walls
rough_rms, rough_length = 0.2 * nm, 1.5 * nm
overlap = prob @ np.exp(-((y[:, None] - y) / rough_length)**2) @ prob * dy**2
spectrum = (rough_rms**2 * np.sqrt(np.pi) * rough_length * overlap
            * np.exp(-(k_th * rough_length)**2))
slopes2 = sum(2 * (hbar**2 * np.pi**2 / (mass * W**3))**2
              for mass in (m_t, m_l))
rough_momentum = 2 * slopes2 * spectrum / (hbar**2 * speed(kT))

# Intervalley phonons within the lowest ladder: (eV/m, meV, final valleys)
intervalley = 0.0
for field, energy, valleys in ((0.5e10, 12, 1), (0.8e10, 18.5, 1),
                               (11e10, 62, 1), (0.3e10, 19, 2),
                               (2e10, 47, 2), (2e10, 59, 2)):
    w = energy * meV / hbar
    N = 1 / np.expm1(hbar * w / kT)
    for final, occ in ((kT + hbar * w, N), (kT - hbar * w, N + 1)):
        if final > 0:
            dos = 1 / (np.pi * hbar * speed(final))
            intervalley += (np.pi * (field * e)**2 * valleys / (density * w)
                            * occ * F * dos)

# Other limits for the same wire
unit = hbar**2 * np.pi**2 / (2 * W**2)
gap = 3 * unit / m_l
offset = unit * (1 / m_t - 1 / m_l)
upper_population = np.exp(-gap / kT)
other_population = 0.5 * np.sqrt(m_l / m_t) * np.exp(-offset / kT)
broadening = (hbar * gamma * np.sqrt(kT))**(2 / 3)
assert abs(hbar * formula(broadening) / broadening - 1) < 1e-9
line_density = 5e7
N_1D = 8 * np.sqrt(m * kT / (2 * np.pi * hbar**2))
confinement = unit * (1 / m_t + 1 / m_l)
mass_shift = 2 * 0.5 * confinement / e
free_path = speed(kT) * tau

print(f"Temperature: {T:.0f} K; wire width: {W/nm:.1f} nm")
print(f"Transport mass: {m/m0:.2f} m0; heavy mass: {m_l/m0:.2f} m0")
print(f"Deformation potential: {D/e:.1f} eV")
print(f"Density: {density:.0f} kg/m3; LA speed: {v_long:.0f} m/s")
print(f"Elastic constant C: {C/1e9:.1f} GPa")
print(f"Overlap F: {F*nm**2:.5f} nm^-2; kT: {kT/meV:.3f} meV")
print(f"At E=kT: k = {k_th*nm:.4f} nm^-1, v = {speed(kT):.4e} m/s")
print(f"Elastic total rate at kT: {gamma/1e12:.4f} ps^-1")
print(f"Elastic backward rate at kT: {gamma/2e12:.4f} ps^-1")
print(f"Momentum relaxation time at kT: {tau*1e12:.4f} ps")
print(f"Mean free path v*tau at kT: {free_path/nm:.1f} nm")
print("Slow-sound test: E/kT, total, 2*back, momentum, formula (ps^-1)")
for row in elastic_checks:
    print(f"  {row[0]:.1f}  " + "  ".join(f"{r/1e12:.4f}" for r in row[1:]))
print(f"Elastic mobility: {mu*1e4:.0f} cm2/Vs = {mu:.4f} m2/Vs")
print(f"Inelastic Boltzmann mobility: {mu_inelastic*1e4:.0f} cm2/Vs")
print(f"Inelastic/elastic mobility: {mu_inelastic/mu:.4f}")
print(f"Slow-sound (1/4 speed)/elastic mobility: {mu_slow/mu:.4f}")
print(f"Inelastic forward rate at kT: {fwd_real/1e12:.4f} ps^-1")
print(f"Inelastic backward rate at kT: {back_real/1e12:.4f} ps^-1")
print(f"Inelastic momentum-weighted rate: {mom_real/1e12:.4f} ps^-1")
print(f"Inelastic rate at 1e-4 kT: {edge_a/1e12:.4f} ps^-1")
print(f"Inelastic rate at 1e-6 kT: {edge_b/1e12:.4f} ps^-1")
print(f"Elastic formula at 1e-4 kT: {formula(1e-4*kT)/1e12:.2f} ps^-1")
print(f"Elastic formula at 1e-6 kT: {formula(1e-6*kT)/1e12:.2f} ps^-1")
print(f"LA energy at q=2k: {hbar*v_long*2*k_th/meV:.3f} meV")
print(f"LA energy at q=pi/W: {hbar*v_long*np.pi/W/meV:.3f} meV")
print(f"Energy where hbar*Gamma=E: {broadening/meV:.3f} meV")
print(f"Anisotropic inputs Xi_d, Xi_u: {Xi_d/e:.1f}, {Xi_u/e:.1f} eV")
print(f"TA speed in anisotropic estimate: {v_trans:.0f} m/s")
print(f"Anisotropic forward rate: {aniso_f/1e12:.4f} ps^-1")
print(f"Anisotropic backward rate: {aniso_b/1e12:.4f} ps^-1")
print(f"Anisotropic 2*back/total: {aniso_ratio:.4f}")
print(f"Roughness rms, length: {rough_rms/nm:.1f}, {rough_length/nm:.1f} nm")
print(f"Roughness momentum rate at kT: {rough_momentum/1e12:.4f} ps^-1")
print(f"Roughness/acoustic momentum rate: {rough_momentum/gamma:.4f}")
print(f"Intervalley/acoustic total rate at kT: {intervalley/gamma:.4f}")
print(f"Next subband gap: {gap/meV:.2f} meV")
print(f"Next subband/lowest population: {upper_population:.4f}")
print(f"Other-valley offset: {offset/meV:.2f} meV")
print(f"Other-valley/lowest population: {other_population:.4f}")
print(f"Line density: {line_density/100:.1e} cm^-1")
print(f"Line density/effective density: {line_density/N_1D:.4f}")
print(f"Confinement energy: {confinement/meV:.2f} meV")
print(f"Mass shift for alpha=0.5/eV: {100*mass_shift:.2f} percent")
print(f"Field kT/(e*free path): {kT/(e*free_path)/1e8:.3e} MV/cm")
print("checks complete")
```

It prints:

```
Temperature: 77 K; wire width: 8.0 nm
Transport mass: 0.19 m0; heavy mass: 0.92 m0
Deformation potential: 9.0 eV
Density: 2330 kg/m3; LA speed: 9000 m/s
Elastic constant C: 188.7 GPa
Overlap F: 0.03516 nm^-2; kT: 6.635 meV
At E=kT: k = 0.1819 nm^-1, v = 1.1084e+05 m/s
Elastic total rate at kT: 0.6681 ps^-1
Elastic backward rate at kT: 0.3340 ps^-1
Momentum relaxation time at kT: 1.4968 ps
Mean free path v*tau at kT: 165.9 nm
Slow-sound test: E/kT, total, 2*back, momentum, formula (ps^-1)
  0.1  2.1134  2.1134  2.1134  2.1127
  1.0  0.6681  0.6680  0.6680  0.6681
  4.0  0.3341  0.3342  0.3342  0.3340
Elastic mobility: 15635 cm2/Vs = 1.5635 m2/Vs
Inelastic Boltzmann mobility: 15196 cm2/Vs
Inelastic/elastic mobility: 0.9720
Slow-sound (1/4 speed)/elastic mobility: 0.9664
Inelastic forward rate at kT: 0.4672 ps^-1
Inelastic backward rate at kT: 0.4655 ps^-1
Inelastic momentum-weighted rate: 0.9193 ps^-1
Inelastic rate at 1e-4 kT: 0.4388 ps^-1
Inelastic rate at 1e-6 kT: 0.4389 ps^-1
Elastic formula at 1e-4 kT: 66.81 ps^-1
Elastic formula at 1e-6 kT: 668.10 ps^-1
LA energy at q=2k: 2.155 meV
LA energy at q=pi/W: 2.326 meV
Energy where hbar*Gamma=E: 1.087 meV
Anisotropic inputs Xi_d, Xi_u: 1.0, 9.0 eV
TA speed in anisotropic estimate: 5400 m/s
Anisotropic forward rate: 0.2835 ps^-1
Anisotropic backward rate: 0.2197 ps^-1
Anisotropic 2*back/total: 0.8732
Roughness rms, length: 0.2, 1.5 nm
Roughness momentum rate at kT: 0.2300 ps^-1
Roughness/acoustic momentum rate: 0.3443
Intervalley/acoustic total rate at kT: 0.0131
Next subband gap: 19.16 meV
Next subband/lowest population: 0.0557
Other-valley offset: 24.54 meV
Other-valley/lowest population: 0.0273
Line density: 5.0e+05 cm^-1
Line density/effective density: 0.1218
Confinement energy: 37.31 meV
Mass shift for alpha=0.5/eV: 3.73 percent
Field kT/(e*free path): 4.000e-04 MV/cm
checks complete
```
